# Interaction parameter of a dilute Si(100) inversion layer: a program that tests the result

```python
"""
Interaction parameter of a Si(100) inversion layer.
Result under test:  rs = r0/a* = m / (kappa sqrt(pi n))  in atomic units,
  n      electrons per area, r0 = 1/sqrt(pi n)
  m      band mass along the layer / free-electron mass
  kappa  (eps_si + eps_ox)/2, a* = kappa/m the effective Bohr radius
Also tested: U(r0)/E_F = g rs/2, with U the Coulomb energy of a pair,
E_F the Fermi energy and g = (spins) x (valleys).
Then the main neglected effects are sized for the same numbers.
Working units are eV and angstrom; independent checks use SI.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros, j0

# Rough typical inputs for a low-temperature silicon MOSFET
density_cm2 = 1e11
mass_plane, mass_normal = 0.19, 0.92
eps_si, eps_ox = 11.7, 3.9
acceptors_cm3, band_bending_V = 1e15, 1.1
oxide_A = 1000.0
mobility_cm2 = 2e4
temp_cold, temp_room = 0.3, 300.0

bohr_A = sc.physical_constants["Bohr radius"][0] * 1e10
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
coulomb = hartree_eV * bohr_A            # e^2/(4 pi eps0), eV angstrom
hbar2_m0 = hartree_eV * bohr_A**2        # hbar^2/m0, eV angstrom^2
kB_eV = sc.k / sc.e

# ---------- derived formulas ----------
n_A = density_cm2 * 1e-16
n_SI = density_cm2 * 1e4
kappa = (eps_si + eps_ox) / 2
rho = (eps_si - eps_ox) / (eps_si + eps_ox)
r0 = 1 / np.sqrt(np.pi * n_A)
a_star = bohr_A * kappa / mass_plane
rs = r0 / a_star
g_si = 4
pair_energy = coulomb / (kappa * r0)
fermi = 2 * np.pi * hbar2_m0 * n_A / (g_si * mass_plane)


# ---------- Poisson equation at in-plane wavevector q = 1 ----------
def poisson(gate_distance, z_source, z_probe, h=0.005):
    """Potential of a unit sheet wave; oxide at z<0, silicon at z>0.
    Lengths are in 1/q; the potential vanishes at both far ends."""
    n_ox, n_si = round(gate_distance / h), round(20 / h)
    eps = np.r_[np.full(n_ox, eps_ox), np.full(n_si, eps_si)]
    left, right = eps[:-1], eps[1:]
    bands = np.zeros((3, len(left)))
    bands[0, 1:] = -right[:-1] / h
    bands[1] = (left + right) * (1 / h + h / 2)
    bands[2, :-1] = -left[1:] / h
    source = np.zeros(len(left))
    source[n_ox - 1 + round(z_source / h)] = 1
    phi = solve_banded((1, 1), bands, source)
    return phi[n_ox - 1 + round(z_probe / h)]


kappa_numeric = 1 / (2 * poisson(20, 0, 0))
assert abs(kappa_numeric / kappa - 1) < 1e-4
image_formula = (np.exp(-0.5) + rho * np.exp(-1.3)) / (2 * eps_si)
assert abs(poisson(20, 0.4, 0.9) / image_formula - 1) < 1e-4
for distance in (0.3, 1.0):
    kernel = 1 / (eps_si + eps_ox / np.tanh(distance))
    assert abs(poisson(distance, 0, 0) / kernel - 1) < 1e-4

# ---------- effective Bohr radius by minimising the energy in SI ----------
def orbit_energy(r_A):
    r = r_A * 1e-10
    kinetic = sc.hbar**2 / (2 * mass_plane * sc.m_e * r**2)
    potential = sc.e**2 / (4 * np.pi * sc.epsilon_0 * kappa * r)
    return (kinetic - potential) / sc.e


best = minimize_scalar(orbit_energy, bounds=(5, 100), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x / a_star - 1) < 1e-4


# ---------- Fermi energy by filling the levels of a large box ----------
def fermi_by_counting(g):
    box = 1000 / np.sqrt(np.pi * n_SI)
    orbitals = int(round(n_SI * box**2 / g))
    side = np.arange(-260, 261)
    squares = np.sort((side[:, None]**2 + side[None, :]**2).ravel())
    k2 = (2 * np.pi / box)**2 * squares[orbitals - 1]
    return sc.hbar**2 * k2 / (2 * mass_plane * sc.m_e) / sc.e


pair_SI = sc.e / (4 * np.pi * sc.epsilon_0 * kappa_numeric * r0 * 1e-10)
for g in (2, 4):
    rs_from_energies = 2 * pair_SI / (g * fermi_by_counting(g))
    assert abs(rs_from_energies / rs - 1) < 3e-3
assert abs(fermi_by_counting(g_si) / fermi - 1) < 3e-3
fermi_one_valley = fermi_by_counting(2)
assert abs(fermi_one_valley / (2 * fermi) - 1) < 3e-3
assert 7.5 < rs < 8.5

# ---------- finite depth of the layer: triangular well ----------
depletion_SI = np.sqrt(2 * eps_si * sc.epsilon_0 * band_bending_V
                       * acceptors_cm3 * 1e6 / sc.e)
field_SI = sc.e * (depletion_SI + n_SI / 2) / (sc.epsilon_0 * eps_si)
slope = field_SI * 1e-10                 # eV per angstrom
step = 0.5
z = step * np.arange(1, 1001)


def well(mass, with_image):
    """Two lowest energies and ground-state weights on the grid z."""
    hop = hbar2_m0 / (2 * mass * step**2)
    potential = slope * z
    if with_image:
        potential = potential + coulomb * rho / (4 * eps_si * z)
    energy, vec = eigh_tridiagonal(2 * hop + potential,
                                   np.full(len(z) - 1, -hop),
                                   select="i", select_range=(0, 1))
    return energy, vec[:, 0]**2


def pair_loss(weight):
    """Relative loss of pair energy at r0 against 1/(kappa r0)."""
    direct = 1 / np.sqrt(r0**2 + (z[:, None] - z[None, :])**2)
    image = rho / np.sqrt(r0**2 + (z[:, None] + z[None, :])**2)
    mean = weight @ (direct + image) @ weight / eps_si
    return 1 - mean * kappa * r0


levels, weight = well(mass_normal, False)
levels_im, weight_im = well(mass_normal, True)
side_levels, _ = well(mass_plane, False)
side_levels_im, _ = well(mass_plane, True)
depth, depth_im = weight @ z, weight_im @ z
airy = -ai_zeros(2)[0]
airy_scale = (hbar2_m0 / (2 * mass_normal))**(1 / 3) * slope**(2 / 3)
assert np.allclose(levels, airy * airy_scale, rtol=1e-3)
assert abs(depth / (2 * airy[0] * airy_scale / (3 * slope)) - 1) < 1e-3
loss_depth, loss_depth_im = pair_loss(weight), pair_loss(weight_im)

# ---------- gate: image sum against the direct Bessel integral ----------
k = np.arange(1, 80)
loss_gate = r0 * np.sum((1 - rho) * rho**(k - 1)
                        / np.sqrt(r0**2 + (2 * k * oxide_A)**2))


def gate_integrand(x):
    missing = 1 - (eps_si + eps_ox) / (eps_si + eps_ox / np.tanh(x))
    return j0(x * r0 / oxide_A) * missing


integral = quad(gate_integrand, 1e-10, 18, limit=200)[0]
assert abs(integral * r0 / oxide_A / loss_gate - 1) < 1e-5

# ---------- other limits ----------
tau = mobility_cm2 * 1e-4 * mass_plane * sc.m_e / sc.e
broadening = sc.hbar / tau / sc.e
oxide_field = sc.e * (n_SI + depletion_SI) / (sc.epsilon_0 * eps_ox) * 1e-8
gap_subband = levels[1] - levels[0]
gap_subband_im = levels_im[1] - levels_im[0]
gap_side = side_levels[0] - levels[0]
gap_side_im = side_levels_im[0] - levels_im[0]
assert min(gap_subband, gap_subband_im, gap_side, gap_side_im) > 5 * fermi
assert 0 < loss_depth < 0.15 and 0 < loss_depth_im < 0.15
assert 0 < loss_gate < 0.15
assert kB_eV * temp_cold < 0.1 * fermi < kB_eV * temp_room


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Electron density n", f"{density_cm2:.1e}", "cm^-2")
show("Electron density n", f"{n_A:.1e}", "angstrom^-2")
show("Mass along layer", f"{mass_plane:.2f}", "m0")
show("Mass normal to layer", f"{mass_normal:.2f}", "m0")
show("Relative permittivity Si", f"{eps_si:.1f}")
show("Relative permittivity SiO2", f"{eps_ox:.1f}")
show("Average permittivity kappa", f"{kappa:.2f}")
show("kappa from numerical Poisson solution", f"{kappa_numeric:.4f}")
show("Bohr radius", f"{bohr_A:.4f}", "angstrom")
show("Radius per electron r0", f"{r0:.1f}", "angstrom")
show("Radius per electron r0", f"{r0/10:.2f}", "nm")
show("Effective Bohr radius a*", f"{a_star:.2f}", "angstrom")
show("Effective Bohr radius a*", f"{a_star/10:.3f}", "nm")
show("Interaction parameter rs", f"{rs:.2f}")
show("rs from counted levels and Poisson", f"{rs_from_energies:.2f}")
show("rs with Si permittivity alone", f"{rs*kappa/eps_si:.2f}")
show("rs at ten times the density", f"{rs/np.sqrt(10):.2f}")
show("Density where rs = 1", f"{density_cm2*rs**2:.2e}", "cm^-2")
show("Pair energy U(r0)", f"{pair_energy:.5f}", "eV")
show("Fermi energy, two valleys", f"{fermi:.6f}", "eV")
show("U(r0)/E_F, two valleys", f"{pair_energy/fermi:.1f}")
show("U(r0)/E_F, one valley", f"{pair_energy/fermi_one_valley:.2f}")
show("Valley splitting that empties one valley",
     f"{2*fermi:.6f}", "eV")
show("Fermi temperature", f"{fermi/kB_eV:.2f}", "K")
show("Cold operating temperature", f"{temp_cold:.1f}", "K")
show("kT/E_F when cold", f"{kB_eV*temp_cold/fermi:.3f}")
show("Room temperature", f"{temp_room:.0f}", "K")
show("kT/E_F at room temperature", f"{kB_eV*temp_room/fermi:.1f}")
show("U(r0)/kT at room temperature",
     f"{pair_energy/(kB_eV*temp_room):.2f}")
show("Acceptor density", f"{acceptors_cm3:.1e}", "cm^-3")
show("Band bending", f"{band_bending_V:.1f}", "V")
show("Depletion charge density", f"{depletion_SI*1e-4:.2e}", "e/cm^2")
show("Mean field in the layer", f"{field_SI*1e-8:.4f}", "MV/cm")
show("Ground energy in triangular well", f"{levels[0]:.5f}", "eV")
show("Mean depth, no image force", f"{depth:.1f}", "angstrom")
show("Mean depth, with image force", f"{depth_im:.1f}", "angstrom")
show("Pair-energy loss from depth, no image force",
     f"{100*loss_depth:.1f}", "%")
show("Pair-energy loss from depth, with image force",
     f"{100*loss_depth_im:.1f}", "%")
show("Oxide thickness", f"{oxide_A:.0f}", "angstrom")
show("Pair-energy loss from gate", f"{100*loss_gate:.1f}", "%")
show("Next subband gap, no image force", f"{gap_subband:.5f}", "eV")
show("Next subband gap, with image force", f"{gap_subband_im:.5f}", "eV")
show("Side-valley gap, no image force", f"{gap_side:.5f}", "eV")
show("Side-valley gap, with image force", f"{gap_side_im:.5f}", "eV")
show("Mobility", f"{mobility_cm2:.1e}", "cm2/Vs")
show("Level broadening hbar/tau", f"{broadening:.6f}", "eV")
show("Broadening/E_F", f"{broadening/fermi:.2f}")
show("Oxide field", f"{oxide_field:.3f}", "MV/cm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Electron density n: 1.0e+11 cm^-2
Electron density n: 1.0e-05 angstrom^-2
Mass along layer: 0.19 m0
Mass normal to layer: 0.92 m0
Relative permittivity Si: 11.7
Relative permittivity SiO2: 3.9
Average permittivity kappa: 7.80
kappa from numerical Poisson solution: 7.8000
Bohr radius: 0.5292 angstrom
Radius per electron r0: 178.4 angstrom
Radius per electron r0: 17.84 nm
Effective Bohr radius a*: 21.72 angstrom
Effective Bohr radius a*: 2.172 nm
Interaction parameter rs: 8.21
rs from counted levels and Poisson: 8.21
rs with Si permittivity alone: 5.48
rs at ten times the density: 2.60
Density where rs = 1: 6.74e+12 cm^-2
Pair energy U(r0): 0.01035 eV
Fermi energy, two valleys: 0.000630 eV
U(r0)/E_F, two valleys: 16.4
U(r0)/E_F, one valley: 8.21
Valley splitting that empties one valley: 0.001260 eV
Fermi temperature: 7.31 K
Cold operating temperature: 0.3 K
kT/E_F when cold: 0.041
Room temperature: 300 K
kT/E_F at room temperature: 41.0
U(r0)/kT at room temperature: 0.40
Acceptor density: 1.0e+15 cm^-3
Band bending: 1.1 V
Depletion charge density: 1.19e+11 e/cm^2
Mean field in the layer: 0.0262 MV/cm
Ground energy in triangular well: 0.01537 eV
Mean depth, no image force: 39.1 angstrom
Mean depth, with image force: 45.6 angstrom
Pair-energy loss from depth, no image force: 3.5 %
Pair-energy loss from depth, with image force: 4.5 %
Oxide thickness: 1000 angstrom
Pair-energy loss from gate: 6.2 %
Next subband gap, no image force: 0.01150 eV
Next subband gap, with image force: 0.01025 eV
Side-valley gap, no image force: 0.01063 eV
Side-valley gap, with image force: 0.00891 eV
Mobility: 2.0e+04 cm2/Vs
Level broadening hbar/tau: 0.000305 eV
Broadening/E_F: 0.48
Oxide field: 0.102 MV/cm
ALL CHECKS PASSED
```
